\section*{Thermal damping of Landau-level oscillations and the effective mass}

In a calculated resistance trace of a two-dimensional electron gas near 0.496 T, warming from 1 K to 2 K reduces the oscillation amplitude from 0.202 to 0.0548 of the zero-field resistance, a factor of 3.69. Yet at 2 K the thermal energy $kT=0.172$ meV is a fifth of the Landau-level spacing, 0.858 meV. The strength of this damping, and the reason why it measures the electron mass, follow from the way temperature averages a function periodic in energy.

Take a parabolic band in two dimensions with Landau levels
\begin{equation}
E_n=\hbar\omega_c\left(n+\tfrac12\right),\qquad \omega_c=\frac{eB}{m},
\end{equation}
where $e>0$, SI formulas are used, and energy is counted from the subband edge. Scattering is elastic, so electrons of different energies conduct in parallel. If $p(E)$ is the contribution at energy $E$, linear response at temperature $T$ gives
\begin{equation}
\langle p\rangle=\int\left(-\frac{df}{dE}\right)p(E)\,dE,\qquad
-\frac{df}{dE}=\frac{1}{4kT\cosh^2[(E-\mu)/2kT]} .
\end{equation}
The second expression follows from differentiating $f=1/(e^{y}+1)$ with $y=(E-\mu)/kT$: one finds $-df/dy=e^{y}/(e^{y}+1)^2=1/[4\cosh^2(y/2)]$. Assume $\mu\gg kT$, so that the lower limit may be moved to $-\infty$, and a level width that does not depend on temperature.

Let $p$ have period $\hbar\omega_c$. Its $s$-th harmonic contains $\cos(2\pi sE/\hbar\omega_c+\theta)$ with some phase $\theta$. Put $E=\mu+kTx$ and $q=2\pi skT/\hbar\omega_c$. The cosine becomes
\begin{equation}
\cos\left(\frac{2\pi s\mu}{\hbar\omega_c}+\theta\right)\cos qx
-\sin\left(\frac{2\pi s\mu}{\hbar\omega_c}+\theta\right)\sin qx .
\end{equation}
The weight is even in $x$, so the second term integrates to zero. The harmonic keeps its phase and is multiplied by
\begin{equation}
I(q)=\int_{-\infty}^{\infty}\frac{e^{iqx}}{4\cosh^2(x/2)}\,dx .
\end{equation}

To evaluate $I$ for $q>0$, integrate $h(z)=e^{iqz}/[4\cosh^2(z/2)]$ around a rectangle whose lower side is the real axis and whose upper side is the line $\mathrm{Im}\,z=2\pi$. The vertical sides contribute nothing when moved to infinity, because $|e^{iqz}|\le1$ there while the denominator grows exponentially. Shifting $z$ by $2\pi i$ changes the sign of $\cosh(z/2)$ but not its square, so $h(z+2\pi i)=e^{-2\pi q}h(z)$. The upper side is traversed backwards, and the contour integral is $(1-e^{-2\pi q})I$.

The one pole inside is at $z=i\pi$. With $z=i\pi+w$, $\cosh(z/2)=i\sinh(w/2)$, hence
\begin{equation}
h=-\frac{e^{-\pi q}e^{iqw}}{4\sinh^2(w/2)}
=-e^{-\pi q}\,\frac{1+iqw+\dots}{w^2(1+w^2/12+\dots)} .
\end{equation}
The coefficient of $1/w$ is $-iq\,e^{-\pi q}$. The residue theorem gives
\begin{equation}
(1-e^{-2\pi q})I=2\pi i(-iq\,e^{-\pi q})=2\pi q\,e^{-\pi q},
\qquad I=\frac{2\pi q}{e^{\pi q}-e^{-\pi q}}=\frac{\pi q}{\sinh\pi q}.
\end{equation}
Since $\pi q=2\pi^2skT/\hbar\omega_c$, the damping factor of harmonic $s$ is
\begin{equation}
R_s=\frac{sX}{\sinh sX},\qquad
X=\frac{2\pi^2kT}{\hbar\omega_c}=\frac{2\pi^2kTm}{\hbar eB}.
\label{eq:R}
\end{equation}

The factor $2\pi^2\approx20$ answers the opening question: $X$ reaches 1 when $kT$ is a twentieth of the level spacing, about 0.5 K here. For small $X$, $\sinh X=X(1+X^2/6+\dots)$ and $R_1\approx1-X^2/6$. For large $X$, $R_1\approx2Xe^{-X}$. The shape of the levels does not enter $R_s$; it fixes the size of each harmonic before averaging. As a test, the profile $\exp(0.8\cos\varphi+0.3\sin2\varphi)$, with $\varphi=2\pi E/\hbar\omega_c$, was averaged numerically at 1 K, and its first three harmonics were reduced by the factors (\ref{eq:R}) to within $10^{-8}$.

A resistance needs a model for $p$. Let each level be a Lorentzian of half-width $\Gamma=\hbar/2\tau_q$, where $\tau_q$ is the quantum lifetime, and let $G$ be the density of states divided by its zero-field value $g_0=m/\pi\hbar^2$, which includes both spins. Extending the ladder to negative $n$ makes $G$ periodic. Its Fourier coefficients are those of one Lorentzian, $e^{-2\pi|s|\Gamma/\hbar\omega_c}$, times $(-1)^s$ from the half in $n+\frac12$. With $\lambda=2\pi\Gamma/\hbar\omega_c=\pi/\omega_c\tau_q$ and $\delta=e^{-\lambda}$,
\begin{equation}
G=1+2\sum_{s\ge1}(-\delta)^s\cos s\varphi
=\frac{1-\delta^2}{1+2\delta\cos\varphi+\delta^2}
=\frac{\sinh\lambda}{\cosh\lambda+\cos\varphi}.
\end{equation}
The sum is the real part of $(1+z)/(1-z)$ with $z=-\delta e^{i\varphi}$; dividing numerator and denominator by $2\delta$ gives the last form.

When $\omega_c\tau_{tr}\gg1$, with $\tau_{tr}$ the transport lifetime, an electron moves sideways only when it scatters: a deflection by the angle $\vartheta$ shifts the centre of its orbit by $2(v/\omega_c)\sin(\vartheta/2)$, whose square is $2(v/\omega_c)^2(1-\cos\vartheta)$. The diffusion constant in two dimensions is a quarter of the mean square shift per unit time, $v^2/(2\omega_c^2\tau)$, where $1/\tau$ is the scattering rate weighted by $1-\cos\vartheta$. This rate is taken proportional to the available states, $1/\tau=G/\tau_{tr}$. The Einstein relation then contains $G$ twice:
\begin{equation}
\sigma_{xx}(E)=e^2(g_0G)\frac{v^2G}{2\omega_c^2\tau_{tr}}
=\frac{e^2g_0v^2}{2\omega_c^2\tau_{tr}}\,G^2 .
\end{equation}
In this regime $\rho_{xx}\approx\sigma_{xx}/\sigma_{xy}^2$ with $|\sigma_{xy}|=Ne/B$, where $N$ is the sheet density. Using $v^2=2E_F/m$ and $N=g_0E_F$, the prefactor becomes
\begin{equation}
\frac{B^2}{N^2e^2}\,\frac{e^2g_0E_F}{m\omega_c^2\tau_{tr}}
=\frac{m}{Ne^2\tau_{tr}}=\rho_0,
\qquad\text{so}\qquad \frac{\rho_{xx}}{\rho_0}=\langle G^2\rangle .
\end{equation}

The exponential Fourier coefficients of $G$ are $(-\delta)^{|j|}$. Those of $G^2$ are the sums $\sum_j(-\delta)^{|j|+|s-j|}$. The $s+1$ terms with $0\le j\le s$ each give $(-\delta)^s$. The terms with $j<0$ give $(-\delta)^s(\delta^2+\delta^4+\dots)=(-\delta)^s\delta^2/(1-\delta^2)$, and those with $j>s$ give the same. Therefore
\begin{equation}
\frac{\rho_{xx}}{\rho_0}=\frac{1+\delta^2}{1-\delta^2}
+\sum_{s\ge1}2(-\delta)^s\left[s+1+\frac{2\delta^2}{1-\delta^2}\right]R_s\cos s\varphi ,
\label{eq:rho}
\end{equation}
where $\varphi$ is now taken at $E=\mu$. The first harmonic has amplitude $A_0R_1$ with $A_0=4\delta/(1-\delta^2)$.

In a sample of fixed density $\mu$ itself oscillates. Counting electrons from the band bottom, and integrating by parts to exchange $f$ for $-df/dE$, gives
\begin{equation}
E_F=\frac{N}{g_0}=\left\langle\int_0^EG\,dE'\right\rangle
=\mu+\frac{\hbar\omega_c}{\pi}\sum_{s\ge1}\frac{(-\delta)^s}{s}R_s\sin s\varphi .
\end{equation}
If $E_F/\hbar\omega_c$ is an integer or half-integer, $\mu=E_F$ makes every sine vanish and solves the equation. The electron count rises with $\mu$, so there is no other solution. Readings taken at these points need no correction for the moving chemical potential. On the flank between them, at $E_F/\hbar\omega_c=12.25$ and 1 K, $\mu$ lies 0.015 meV above $E_F$.

Define $A$ as half the difference between the reading at a half-integer value, a resistance peak, and the mean of the readings at the two neighbouring integers. In a gate sweep, where $B$ is fixed and the density varies, even harmonics and the constant cancel, leaving
\begin{equation}
A=\sum_{s\,\mathrm{odd}}2\delta^s\left[s+1+\frac{2\delta^2}{1-\delta^2}\right]R_s
\approx A_0\frac{X}{\sinh X}.
\end{equation}
This comparison holds $\tau_q$ fixed and divides each resistance by $\rho_0$ at its own density. Two temperatures in the ratio 1:2 now remove $A_0$, because $\sinh2X=2\sinh X\cosh X$:
\begin{equation}
\frac{A(T)}{A(2T)}=\frac{X}{\sinh X}\,\frac{\sinh2X}{2X}=\cosh X,\qquad
m=\frac{\hbar eB}{2\pi^2kT}\,\mathrm{arccosh}\frac{A(T)}{A(2T)} .
\label{eq:m}
\end{equation}
Here $X$ belongs to the lower temperature. The formula needs the third harmonic to be negligible, that is small $\delta$ and $X$ not much below 2. In the example below it errs by 0.05\% for the pair 1 and 2 K, but by 0.6\% for 0.5 and 1 K; with $\tau_q$ tripled ($\delta=0.45$) these errors become 1\% and 14\%. With more temperatures one fits $A_0$ and $m$ to the same law.

The example has $m=0.067\,m_0$, with $m_0$ the free-electron mass, density $3\times10^{11}$ cm$^{-2}$ and $\tau_q=1$ ps. Then $E_F=10.72$ meV, and the peak at $E_F/\hbar\omega_c=12.5$ lies at 0.4963 T, where $\omega_c\tau_q=1.303$, $\delta=0.0897$ and $A_0=0.362$. The resistance was obtained by numerical averaging of $G^2$ and then read as an experimenter would read it. The gate sweep gives $A=0.2014$ at 1 K and 0.0543 at 2 K, a ratio of 3.7066. At 1 K the prefactor in (\ref{eq:m}) is $3.077\times10^{-32}$ kg, and
\begin{equation}
m=3.077\times10^{-32}\,\mathrm{kg}\times\mathrm{arccosh}(3.7066)
=6.106\times10^{-32}\,\mathrm{kg}=0.0670\,m_0 .
\end{equation}
The recovered mass is 0.05\% above the input. The third harmonic accounts for this: relative to the first it is about $2\delta^2R_3/R_1$, which at 1 K is $2\times0.00805\times0.0310/0.556=0.09\%$. At 2 K it is far weaker, so the ratio is raised by nearly that amount. This size belongs to Lorentzian levels of fixed width. With the same $\delta$, Gaussian levels leave less than 0.01\% in the mass, while a width found self-consistently in the Born approximation, which has stronger higher harmonics, leaves about 0.4\%.

The conversion from a ratio error to a mass error follows from $r=\cosh X$, where $r$ is the amplitude ratio. Then $dr=\sinh X\,dX$, and
\begin{equation}
\frac{dm}{m}=\frac{dX}{X}=\frac{\coth X}{X}\,\frac{dr}{r}.
\label{eq:err}
\end{equation}
At $X=1.984$ a 1\% error in the ratio costs 0.52\% in the mass, which turns 0.09\% into 0.05\%. For small $X$ the factor grows as $1/X^2$: the amplitudes barely differ and the mass is poorly determined. For large $X$ the factor is small, but the signal at $2T$ vanishes as $4Xe^{-2X}$. At 3 K the amplitude here is already down to 0.011.

A field sweep at fixed density gives a ratio of 3.6875 and a mass of $0.0668\,m_0$, 0.23\% below the input. The three readings now belong to different fields, spaced in $u=1/B$ by the fraction $\eta=0.5/12.5=0.04$. To second order in $\eta$, a first-harmonic amplitude $a(u)$ contributes $a+\frac14\eta^2u^2a''$ to $A$. Both $\lambda$ and $X$ are proportional to $u$, so for $a\propto e^{-\lambda}X/\sinh X$
\begin{equation}
\frac{u^2a''}{a}=(\lambda+X\coth X-1)^2-1+\frac{X^2}{\sinh^2X}.
\end{equation}
With $\lambda=2.41$ this is 11.4 at 1 K and 28 at 2 K, which raises $A$ by 0.0009 and 0.0006. The mean resistance and the second harmonic no longer cancel; they enter with the opposite sign and together remove 0.0003 and 0.0002. The net increases, 0.0006 and 0.0004, match the differences between the two sweeps. The increase is larger relative to the small amplitude at 2 K, so the ratio and the mass come out low. An unweighted fit to six field-sweep amplitudes from 0.5 to 3 K gives $0.0671\,m_0$, 0.08\% high, with a fitted $A_0$ of 0.364; with equal relative errors on all points the fitted mass is 0.07\% low.

A simpler graphical reading replaces $\sinh X$ by $e^X/2$, so that $\ln(A/T)$ falls linearly with $T$. Between $T$ and $2T$ its drop is $\ln(2\cosh X)=X+\ln(1+e^{-2X})$, and the mass is overestimated by the fraction $\ln(1+e^{-2X})/X$. This is 0.9\% for the present pair and grows quickly at lower $X$.

These parameters are rough values in the regime of a GaAs quantum well; the mobility of $2\times10^5$ cm$^2$/Vs is modest, since the cleanest wells exceed it by far. The assumption of a parabolic band costs a few per cent. Interactions between electrons are left out of the model but are not negligible: at this density $r_s\approx1$, and a crude estimate from statically screened exchange lowers the mass by about 5 to 6\%, a shift of similar size and opposite sign. In a two-band description with a gap $E_g$ of roughly 1500 meV, the levels obey $E(1+E/E_g)=\mathrm{const}+\hbar\omega_c(n+\frac12)$, where $E$ is counted from the bulk band edge. The number of levels per unit energy is then $(1+2E/E_g)/\hbar\omega_c$, and the oscillation has the local period of a mass $m(1+2E/E_g)$. For a 20 nm well with hard walls the confinement energy is 14.0 meV, and the mass at the Fermi level is larger by $2(14.0+10.7)/1500=3.3\%$. A direct average at 2 K of the first harmonic of this ladder agrees with $X/\sinh X$ for the heavier mass to within one part in $10^4$. The method therefore reports the mass at the Fermi level, not at the band edge. Hard walls overstate the confinement, while the isotropic two-band law leaves out the anisotropic part of the nonparabolicity of GaAs, which raises the in-plane mass; 3.3\% is a rough figure within a range of about 3 to 4.5\%. The same walls put the second subband 42 meV above the first, well above $E_F$.

An error of 5\% in the electron temperature matters about as much or more, with a size and sign that depend on which point it affects. Since $d\ln A/d\ln T=1-X\coth X=-1.06$ at 1 K, electrons 5\% hotter than the thermometer at that point lower the ratio by about 5.3\%, and (\ref{eq:err}) predicts a mass 2.8\% too small. The full calculation, with the 2 K point left correct, also gives 2.8\%. At 2 K the slope is $-2.97$, so the same excess at that point alone makes the mass 7.8\% too large. If both points are 5\% hot, $X$ is 5\% larger than assumed and the mass comes out 5\% too large.

A level width that grows with temperature, and does not vary with energy across the thermal window, imitates a heavier mass. If $1/\tau_q$ gains a term $cT$, the ratio is multiplied by $e^{\pi cT/\omega_c}$, and because $\pi T/\omega_c=\hbar X/2\pi k$ the mass rises by the fraction $(\hbar c/2\pi k)\coth X$. Taking $cT$ from a rough phonon-limited mobility of $2\times10^7$ cm$^2$/Vs at 1 K, and assuming that phonons broaden the levels at the rate at which they limit the mobility, the shift is 0.17\%. This only illustrates the formula: 1 to 2 K lies below the Bloch--Gr\"uneisen temperatures $2\hbar v_sk_F/k$ of about 6 K and 11 K for transverse and longitudinal sound of velocity $v_s$ at this density, where the phonon rate rises faster than linearly in $T$. There the scattering is inelastic and the width depends on $E-\mu$ as well, so the rate at $\mu$ alone does not give the damping; the same caution applies to electron--electron scattering.

Other omissions mainly rescale $A_0$. Zeeman splitting with $g=-0.44$ shifts the phases of the two spin ladders by $\pm\pi gm/2m_0$ and multiplies the first harmonic by $\cos(\pi gm/2m_0)=0.9989$ at every temperature. The levels with $n<0$, included to make $G$ periodic, add a nearly constant 1\% to the density of states at $E_F$. The high-field form of the conductivity neglects terms of relative order $(\omega_c\tau_{tr})^{-2}$, here 1\%. The energy dependence of $v^2$, frozen at $E_F$ above, changes the modulus of the first harmonic of $\sigma_{xx}$ by 0.07\% at 2 K and shifts its phase by 0.04 rad; a field sweep read at its actual extrema, with $B$ taken at the 1 K peak, then gives a mass 0.36\% low instead of 0.23\%. The energy dependence of $\tau_{tr}$ and $\tau_q$, also frozen, acts at the same order and can move this figure by one or two tenths of a per cent either way. Within these estimates, and for the small $\delta$ and the temperature pair used here, the quality of the mass rests mainly on the electron temperature, on stating the energy at which the mass is meant, and on remembering that it includes the interaction between electrons. The values of the worked example are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
input mass: 0.0670 m0
sheet density: 3.00e+11 cm^-2
quantum lifetime: 1.00 ps
mobility: 2.00e+05 cm2/Vs
Fermi energy: 10.719 meV
E_F/(hbar w_c) at peak: 12.5
field at peak: 0.4963 T
field at minimum above: 0.5170 T
field at minimum below: 0.4772 T
level spacing at peak: 0.8575 meV
level half-width: 0.3291 meV
w_c tau_q: 1.303
Dingle factor delta: 0.0897
4 delta/(1-delta^2): 0.3617
kT at 1 K: 0.08617 meV
T (K) | X | X/sinh X | A field sweep | A gate sweep
0.5 | 0.9918 | 0.85309 | 0.31075 | 0.31029
1.0 | 1.9836 | 0.55630 | 0.20200 | 0.20137
1.5 | 2.9755 | 0.30443 | 0.11074 | 0.11011
2.0 | 3.9673 | 0.15021 | 0.05478 | 0.05433
2.5 | 4.9591 | 0.06962 | 0.02543 | 0.02518
3.0 | 5.9509 | 0.03099 | 0.01129 | 0.01121
A(1K)/A(2K), field sweep: 3.6875
A(1K)/A(2K), gate sweep: 3.7066
cosh X at 1 K: 3.7034
mass, pair, field sweep: 0.06685 m0
  = 6.0895e-32 kg
  error: -0.225 %
mass, pair, gate sweep: 0.06703 m0
  error: 0.046 %
mass, fit, field sweep: 0.06705 m0
  error: 0.082 %
fitted A0: 0.3641
mass error per 1 % ratio error: 0.524 %
straight-line overestimate: 0.945 %
mu - E_F on flank, 1 K: 0.01485 meV
Neglected effects (rough inputs)
gap: 1500 meV; well width: 20 nm
confinement energy, hard walls: 14.03 meV
second subband above first: 42.1 meV
nonparabolic mass increase: 3.30 %
g factor: -0.44; Zeeman: 0.0126 meV
spin amplitude factor: 0.99893
phonon mobility at 1 K: 2.0e+07 cm2/Vs
phonon mass bias: 0.168 %
mass bias, electrons at 1.05 K not 1 K: -2.83 %
1/(mobility*B)^2: 1.02 %
prefactor amplitude change, 2 K: 0.0715 %
spurious DOS from n<0 levels: 0.98 %
exp(-E_F/kT) at 3 K: 9.8e-19
\end{verbatim}
